\section*{Margin comments on the emitter-size effect and the depleted ledge}

\paragraph{Beside ``consider an npn transistor in the active mode.''}
Currents are counted as positive magnitudes and $q>0$. The emitter has area $A_E$ and perimeter $P_E$. The uniformly doped base has thickness $W_B$ and electron diffusivity $D_n$. Depth $y$ runs from the top of the base, $y=0$, to the collector junction, $y=W_B$, and $x$ runs outward from the emitter edge.

Five premises are used for the gain.
\begin{enumerate}
\item Injection is low, and electrons in the base move by diffusion.
\item The collector holds $n=0$ at $y=W_B$, under the emitter and outside it.
\item Bulk recombination does not alter the electron profile in the base.
\item The profile under the emitter is undisturbed up to the edge $x=0$.
\item The edge is treated as straight, so each unit of its length carries the same surface current.
\end{enumerate}
The gain is $\beta=J_CA_E/I_B$. It counts the current collected beneath the emitter and leaves out electrons collected at $x>0$.

\paragraph{Beside ``the base current has a perimeter part.''}
Let $J_{B0}$ be the base current per unit emitter area from all processes that scale with area. Let $K_{\mathrm{surf}}$ be the surface recombination current per unit edge length. Then
\begin{equation}
I_B=J_{B0}A_E+K_{\mathrm{surf}}P_E .
\label{split}
\end{equation}
Division by $J_CA_E$, with $\beta_0=J_C/J_{B0}$, gives
\begin{equation}
\frac1\beta=\frac1{\beta_0}+\frac{K_{\mathrm{surf}}}{J_C}\,\frac{P_E}{A_E}.
\label{size}
\end{equation}
Since $K_{\mathrm{surf}}$ is a current per length and $J_C$ a current per area, their ratio is a length. For similar emitter shapes $P_E/A_E$ varies as the inverse of the linear size, so at fixed $\beta_0$ and $K_{\mathrm{surf}}/J_C$ a smaller emitter has a smaller gain.

\paragraph{Beside ``$K_{\mathrm{surf}}/J_C$ is about $sL_sW_B/D_n$.''}
A definition of $L_s$ turns this estimate into an equality. Let $n_0$ be the electron density at the emitter side of the base. Steady diffusion without bulk loss makes the profile under the emitter linear:
\begin{equation}
n=n_0\left(1-\frac{y}{W_B}\right),\qquad
J_C=\frac{qD_nn_0}{W_B}.
\label{jc}
\end{equation}
A bare surface with recombination velocity $s$ removes $s\,n(x,0)$ electrons per unit area and time. Define
\begin{equation}
L_s=\frac1{n_0}\int_0^\infty n(x,0)\,dx .
\label{ls}
\end{equation}
The surface current per edge length is then $K_{\mathrm{surf}}=qsn_0L_s$. Dividing by (\ref{jc}) cancels $qn_0$:
\begin{equation}
\frac{K_{\mathrm{surf}}}{J_C}=\frac{sL_sW_B}{D_n}.
\label{ratio}
\end{equation}
The forward voltage enters both currents through $n_0$, so their ratio does not depend on it when $s$, $W_B$ and $D_n$ are constant.

\paragraph{Beside ``over a length $L_s$.''}
This length follows from the diffusion problem outside the emitter. For $x>0$,
\begin{equation}
\frac{\partial^2n}{\partial x^2}+\frac{\partial^2n}{\partial y^2}=0,
\label{laplace}
\end{equation}
with the linear profile of (\ref{jc}) at $x=0$, with $n=0$ at $y=W_B$, and with $n$ decaying at large $x$. At the top, the flux toward the surface equals the recombination rate:
\begin{equation}
D_n\frac{\partial n}{\partial y}=s\,n\qquad(y=0).
\label{robin}
\end{equation}
The sign is positive because electrons moving toward the surface travel in the direction of $-y$.

Take the sine transform $N(k,y)=\int_0^\infty n\sin(kx)\,dx$. Two integrations by parts turn (\ref{laplace}) into
\begin{equation}
\frac{\partial^2N}{\partial y^2}-k^2N+k\,n_0\left(1-\frac{y}{W_B}\right)=0 .
\label{transform}
\end{equation}
The solution that vanishes at $y=W_B$ is
\begin{equation}
N=\frac{n_0}{k}\left(1-\frac{y}{W_B}\right)+C\sinh[k(W_B-y)] .
\end{equation}
Insertion into the transform of (\ref{robin}) gives
\begin{equation}
C=-\frac{n_0}{k}\,
\frac{D_n/W_B+s}{D_nk\cosh(kW_B)+s\sinh(kW_B)} .
\end{equation}
With $u=kW_B$ and $\sigma=sW_B/D_n$, the value at the surface is
\begin{equation}
N(k,0)=\frac{n_0}{k}\,\frac{u-\tanh u}{u+\sigma\tanh u}.
\label{surfaceN}
\end{equation}
For every $x>0$ one has $(2/\pi)\int_0^\infty\sin(kx)\,dk/k=1$. Multiply this identity by $n(x,0)$ and integrate over $x$. The partial integrals over $k$ are bounded and $n(x,0)$ is integrable, so the order of integration may be changed. The result is
\begin{equation}
L_s=W_B\Lambda(\sigma),\qquad
\Lambda(\sigma)=\frac2\pi\int_0^\infty
\frac{u-\tanh u}{u^2(u+\sigma\tanh u)}\,du .
\label{lambda}
\end{equation}
In this model $L_s$ is set by the base thickness and by $\sigma$. No bulk diffusion length appears, because bulk recombination is neglected in (\ref{laplace}).

\paragraph{Beside ``for a weakly recombining surface.''}
When $s=0$, separation of variables gives a series. The functions $\sin[\mu_m(1-y/W_B)]$ with $\mu_m=(m-\frac12)\pi$ satisfy both conditions in $y$. Expanding the linear profile in them gives, at the surface,
\begin{equation}
n^{(0)}(x,0)=n_0\sum_{m=1}^\infty\frac{2}{\mu_m^2}\,
e^{-\mu_mx/W_B}.
\label{series}
\end{equation}
Integration over $x$, together with $\sum_{m\ge1}(2m-1)^{-3}=7\zeta(3)/8$, yields
\begin{equation}
\Lambda(0)=\sum_{m=1}^\infty\frac2{\mu_m^3}
=\frac{14\,\zeta(3)}{\pi^3}.
\label{lambda0}
\end{equation}
For $u>0$ and $\sigma>0$, the inequality $0<\tanh u<u$ places the denominator factor $u+\sigma\tanh u$ in (\ref{lambda}) between $u$ and $(1+\sigma)u$. Hence
\begin{equation}
\frac{\Lambda(0)}{1+\sigma}<\Lambda(\sigma)<\Lambda(0).
\label{bounds}
\end{equation}
As $\sigma\to0$, the ratio (\ref{ratio}) therefore approaches $\Lambda(0)sW_B^2/D_n$.

\paragraph{Beside ``leave a thin ledge of emitter material.''}
The ledge is an n-type layer of thickness $t$, permittivity $\varepsilon$ and uniform ionised donor density $N_E$. Let $z$ run from its free surface, $z=0$, to the base junction, $z=t$. The electrostatic potential $\psi$ is measured from the neutral emitter. Surface states hold $\psi(0)=-\phi_s$ with $\phi_s>0$. The junction end is at $\psi(t)=-U$, where
\begin{equation}
U=V_{bi}-V\ge0 .
\end{equation}
Here $V_{bi}$ is the electrostatic potential difference between neutral emitter and neutral base at zero bias, and $V$ is the forward voltage. The interface carries no fixed charge or dipole.

Assigning the whole of $U$ to the ledge uses the limit of a base doping $N_B$ much larger than $N_E$. Suppose donors in a width $b$ next to the junction are balanced by acceptors in a base of permittivity $\varepsilon_B$. Charge balance then makes the potential drop in the base equal to $\varepsilon N_E/(\varepsilon_BN_B)$ times the drop $qN_Eb^2/(2\varepsilon)$ in the ledge. This fraction tends to zero as $N_B/N_E\to\infty$.

\paragraph{Beside ``the ledge is depleted if the two widths overlap.''}
The two widths are usually derived for separate depletion regions, so their sum needs a proof once the regions touch. In the depletion approximation a neutral part has $\psi=0$, and a depleted part has charge density $qN_E$ and $\psi\le0$. Put $\gamma=\sqrt{2\varepsilon/(qN_E)}$.

If a neutral layer exists, the Poisson equation gives a width $\gamma\sqrt{\phi_s}$ at the surface and $\gamma\sqrt U$ at the junction. A neutral layer of finite thickness thus requires
\begin{equation}
t>t^*,\qquad t^*=\gamma\left(\sqrt{\phi_s}+\sqrt U\right).
\label{tstar}
\end{equation}
If the whole ledge is depleted, then
\begin{equation}
\psi=\psi_m-\frac{(z-a)^2}{\gamma^2},\qquad
a=\frac t2+\frac{\gamma^2(\phi_s-U)}{2t},\qquad
\psi_m=\frac{a^2}{\gamma^2}-\phi_s .
\label{parabola}
\end{equation}
The value of $a$ follows from subtracting the two end conditions. Two cases cover all positions of the vertex.

First, let $0\le a\le t$. The distances from the vertex to the ends add up to
\begin{equation}
t=\gamma\left(\sqrt{\phi_s+\psi_m}+\sqrt{U+\psi_m}\right).
\end{equation}
The right side increases with $\psi_m$ and equals $t^*$ at $\psi_m=0$. The required $\psi_m\le0$ is therefore equivalent to $t\le t^*$.

Second, let $a$ lie outside the ledge. Then $\psi$ is monotonic, and its largest value is at one end, where it does not exceed zero. In this case (\ref{parabola}) also gives $t^2<\gamma^2|\phi_s-U|$, hence $t<t^*$. In both cases the ledge has no neutral layer exactly when
\begin{equation}
t\le\sqrt{\frac{2\varepsilon\phi_s}{qN_E}}
+\sqrt{\frac{2\varepsilon(V_{bi}-V)}{qN_E}} .
\label{condition}
\end{equation}

\paragraph{Beside ``at the operating bias.''}
Forward bias reduces the second term of (\ref{condition}), which vanishes at $V=V_{bi}$. With fixed $\phi_s$, the ledge stays depleted at every $V\le V_{bi}$ if and only if
\begin{equation}
t\le\gamma\sqrt{\phi_s}
\qquad\Longleftrightarrow\qquad
\phi_s\ge\frac{qN_Et^2}{2\varepsilon}.
\label{allbias}
\end{equation}
The surface must then be able to deplete the layer without help from the junction.

\paragraph{Beside ``the ledge suppresses surface recombination.''}
Consider first a ledge with a neutral sheet along which no voltage drops. The junction below the sheet has the same forward voltage as the emitter, so the density $n_0$ and the linear profile extend to the outer rim. The diffusion problem (\ref{laplace})--(\ref{robin}) then starts at that rim, and the bare surface takes the same $K_{\mathrm{surf}}$ per unit rim length as before.

Now let the ledge be depleted, and take it to carry no electron current. The covered base surface, $0<x<w$, recombines with an interface velocity $s_i$, and the bare surface beyond it with $s$. Call this local velocity $v(x)$. The resulting density $n$ is nowhere negative. To show this, put $n_-=\min(n,0)$, which vanishes at $x=0$ and $y=W_B$. Green's identity gives
\begin{equation}
\int|\nabla n_-|^2\,dx\,dy
=-\frac1{D_n}\int_0^\infty v\,n_-^2\,dx\le0 ,
\end{equation}
so $n_-=0$. Next compare $n$ with the solution $n^{(0)}$ for zero surface velocity. With $d=n^{(0)}-n$ and $d_-=\min(d,0)$,
\begin{equation}
\int|\nabla d_-|^2\,dx\,dy
=\frac1{D_n}\int_0^\infty v\,n\,d_-\,dx\le0 ,
\end{equation}
so $n\le n^{(0)}$. The surface current is therefore bounded by inserting (\ref{series}) under both parts of the surface. In the outer part, each factor $e^{-\mu_mw/W_B}$ is at most $e^{-\pi w/(2W_B)}$. Thus
\begin{equation}
\frac{K_{\mathrm{surf}}}{J_C}\le
\Lambda(0)\frac{W_B^2}{D_n}
\left(s_i+s\,e^{-\pi w/(2W_B)}\right).
\label{ledgeK}
\end{equation}
The first term calls for a good interface, the second for a wide ledge. Condition (\ref{condition}) removes the neutral sheet that would carry the injection to the rim.

\paragraph{Beside ``for example, an InGaP ledge.''}
Take a ledge of thickness $t=40$ nm with $N_E=3 \times 10^{17}\ \mathrm{cm^{-3}}$. All other inputs are assumed parameters of a model device. For the ledge they are a relative permittivity of 12, $\phi_s=0.5$ V, $V_{bi}=1.5$ V and $V=1.2$ V. The surface depletes 47.0 nm and the junction 36.4 nm, so (\ref{tstar}) gives
\begin{equation}
t^*=83.4\ \mathrm{nm}>t .
\end{equation}
The ledge is fully depleted, and its potential maximum is $\psi_m=-0.282$ V. By (\ref{allbias}), depletion up to $V=V_{bi}$ needs $\phi_s\ge0.362$ V, which the assumed surface potential satisfies.

For the gain, assume an emitter of 1 by 10 $\mu$m, $W_B=80$ nm, $D_n=25\ \mathrm{cm^2/s}$, $\beta_0=100$ and a bare-surface velocity $s=10000$ m/s. Then $\sigma=0.320$, $L_s=37.2 $ nm and $K_{\mathrm{surf}}/J_C=11.9$ nm. With $P_E/A_E=2.20\ \mu\mathrm{m}^{-1}$, equation (\ref{size}) gives $\beta=27.6$ without a ledge. For the depleted ledge, assume $w=400$ nm and $s_i=10$ m/s. The bound (\ref{ledgeK}) becomes 0.0193 nm, and (\ref{size}) gives $\beta\ge99.6$.